# Dephasing and the Full-Window Current through One Trap Level: verification in Python

```python
"""Result under test: for one noninteracting level between wide-band leads,
white-noise dephasing leaves the full-window current at GL*GR/(GL+GR).
GL, GR: full tunnelling widths to the left and right lead; G = GL + GR.
Gphi: dephasing width; W = G + Gphi: full width of the Lorentzian line.
Model tests use hbar = e = 1 and G = 1. The device example uses eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit


def sequential(GL, GR):
    return GL * GR / (GL + GR)


def kept_fraction(W, above, below):
    """Zero-temperature share of the line inside the bias window."""
    return (np.arctan(2 * above / W) + np.arctan(2 * below / W)) / np.pi


# ---------- explicit leads: time evolution of the one-particle matrix ----------
def explicit_lead_current(GL, GR, Gphi, mu_left, mu_right):
    n, half_band, dt, steps = 120, 18.0, 0.04, 225
    spacing = 2 * half_band / n
    band = -half_band + (np.arange(n) + 0.5) * spacing
    energy = np.concatenate([[0.0], band, band])
    v = np.sqrt(np.repeat([GL, GR], n) * spacing / (2 * np.pi))
    filling = np.concatenate([[0.0], band < mu_left, band < mu_right])
    rho = np.diag(filling).astype(complex)

    def derivative(r):
        hr = energy[:, None] * r
        hr[0] += v @ r[1:]
        hr[1:] += v[:, None] * r[0]
        out = -1j * (hr - hr.conj().T)
        out[0, 1:] -= 0.5 * Gphi * r[0, 1:]
        out[1:, 0] -= 0.5 * Gphi * r[1:, 0]
        return out

    for _ in range(steps):
        k1 = derivative(rho)
        k2 = derivative(rho + 0.5 * dt * k1)
        k3 = derivative(rho + 0.5 * dt * k2)
        k4 = derivative(rho + dt * k3)
        rho = rho + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    flow = 2 * v * rho[1:, 0].imag
    from_left, from_right = flow[:n].sum(), flow[n:].sum()
    assert abs(from_left + from_right) < 0.004   # stationary occupation
    return 0.5 * (from_left - from_right)


gl, gr, gphi = 0.3, 0.7, 1.0
w = gl + gr + gphi
model_rate = sequential(gl, gr)
lead_coherent = explicit_lead_current(gl, gr, 0.0, 99.0, -99.0)
lead_dephased = explicit_lead_current(gl, gr, gphi, 99.0, -99.0)
lead_partial = explicit_lead_current(gl, gr, gphi, 0.9, -0.9)
partial_formula = model_rate * kept_fraction(w, 0.9, 0.9)
# The finite band shifts the dephased result by about Gphi/(pi*18) = 2 percent.
assert abs(lead_coherent / model_rate - 1) < 0.02
assert abs(lead_dephased / model_rate - 1) < 0.05
assert abs(lead_partial / partial_formula - 1) < 0.05


# ---------- random noise histories: amplitude of an incoming electron ----------
def noisy_amplitude(detuning, G, Gphi, rng):
    walkers, dt, steps, kept = 8000, 0.02, 500, 200
    z = -1j * detuning + G / 2
    decay = np.exp(-z * dt)
    source = -1j * (1 - decay) / z
    a = np.zeros(walkers, complex)
    mean_a, mean_sq = 0.0, 0.0
    for step in range(steps):
        a = a * decay + source
        a *= np.exp(-1j * rng.normal(0, np.sqrt(Gphi * dt), walkers))
        if step >= steps - kept:
            mean_a += a.mean() / kept
            mean_sq += np.mean(abs(a) ** 2) / kept
    return mean_a, mean_sq


rng = np.random.default_rng(7)
noise_ratios = []
for detuning in (0.0, 0.8):
    mean_a, mean_sq = noisy_amplitude(detuning, 1.0, gphi, rng)
    line = w / (detuning ** 2 + w ** 2 / 4)
    # Sampling error is near 1 percent; the time step adds up to 1 percent.
    assert abs(-2 * mean_a.imag / line - 1) < 0.05
    assert abs(mean_sq / line - 1) < 0.05        # here G = 1
    noise_ratios.append(mean_sq / line)


# ---------- energy-conserving dephasing probe from its scattering matrix ----------
def probe_transmission(E):
    root = np.sqrt(np.array([gl, gr, gphi]))
    s = np.eye(3) - 1j * np.outer(root, root) / (E + 0.5j * w)
    assert np.allclose(s @ s.conj().T, np.eye(3))
    t = abs(s) ** 2
    return t[1, 0], t[1, 0] + t[1, 2] * t[2, 0] / (t[0, 2] + t[1, 2])


probe_direct = quad(lambda E: probe_transmission(E)[0], -np.inf, np.inf)[0] / (2 * np.pi)
probe_total = quad(lambda E: probe_transmission(E)[1], -np.inf, np.inf)[0] / (2 * np.pi)
assert abs(probe_total / model_rate - 1) < 1e-6
assert abs(probe_direct / model_rate - (gl + gr) / w) < 1e-6


# ---------- sequential tunnelling from the null vector of the rate matrix ----------
def rate_matrix_current(GL, GR, spins):
    """At most one electron; it may sit in any of the given spin states."""
    m = np.zeros((spins + 1, spins + 1))
    m[1:, 0] = GL
    m[0, 1:] = GR
    m -= np.diag(m.sum(axis=0))
    p = np.linalg.svd(m)[2][-1]
    p = p / p.sum()
    return GR * p[1:].sum()


assert abs(rate_matrix_current(gl, gr, 1) - model_rate) < 1e-12
assert abs(rate_matrix_current(gl, gr, 2) - 2 * gl * gr / (2 * gl + gr)) < 1e-12

# ---------- device example: rough values for a TiN / HZO / TiN capacitor ----------
q, hbar, me, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
thickness, trap_x, bias = 6.0, 3.0, 1.5          # nm, nm, V
offset, depth, mass = 2.0, 2.0, 0.2              # eV, eV, free-electron masses
attempt, dephasing = 0.05, 0.04                  # eV, eV
temperature, hot = 300.0, 358.0                  # K
trap_density = 1e10                              # traps per cm2
breakdown = 4.0                                  # MV/cm, rough
polarization, eps_static, eps_optical = 20.0, 30.0, 4.5   # uC/cm2, 1, 1
screening = 0.01                                 # nm, screening length / permittivity
relaxation, phonon = 1.0, 0.07                   # eV, eV
field = bias / thickness                         # eV/nm for one electron
mu_l, mu_r = 0.0, -bias
level = offset - depth - field * trap_x
above, below = mu_l - level, level - mu_r


def action(E, start, stop, m=mass, surface=0.0, image=False):
    """Semiclassical exponent 2*integral(kappa dx) at energies E (eV)."""
    x = start + (stop - start) * (np.arange(400) + 0.5) / 400
    u = offset - field * x + surface * (1 - 2 * x / thickness)
    if image:
        strength = q / (16 * np.pi * eps0 * eps_optical * 1e-9)
        u = u - strength * (1 / x + 1 / (thickness - x))
    gap = np.clip(u - np.atleast_1d(E)[:, None], 0, None)
    scale = 2 * np.sqrt(2 * m * me * q) / hbar * 1e-9
    return scale * np.sqrt(gap).mean(axis=1) * (stop - start)


def widths(E, **options):
    return (attempt * np.exp(-action(E, 0.0, trap_x, **options)),
            attempt * np.exp(-action(E, trap_x, thickness, **options)))


def fermi(E, mu, T):
    return expit((mu - E) / (const.k * T / q))


def thermal_fraction(W, T):
    """Line-weighted average of f_L - f_R, sampled evenly in line weight."""
    n = 400000
    angle = np.pi * ((np.arange(n) + 0.5) / n - 0.5)
    E = level + 0.5 * W * np.tan(angle)
    return np.mean(fermi(E, mu_l, T) - fermi(E, mu_r, T))


GL, GR = (float(g[0]) for g in widths(level))
G = GL + GR
W = G + dephasing
slope = 4 / 3 * np.sqrt(2 * mass * me * q) / hbar * 1e-9 / field
exponent_l = slope * ((offset - level) ** 1.5 - (offset - field * trap_x - level) ** 1.5)
exponent_r = slope * ((offset - field * trap_x - level) ** 1.5
                      - (offset - bias - level) ** 1.5)
assert abs(exponent_l - action(level, 0.0, trap_x)[0]) < 1e-3
assert abs(exponent_r - action(level, trap_x, thickness)[0]) < 1e-3

rate = sequential(GL, GR)
amp_per_ev = q * q / hbar
current = amp_per_ev * rate
kept_coherent = thermal_fraction(G, temperature)
kept_dephased = thermal_fraction(W, temperature)
kept_formula = kept_fraction(W, above, below)
tail_estimate = W / (2 * np.pi) * (1 / above + 1 / below)
line_integral = quad(lambda E: W / ((E - level) ** 2 + W ** 2 / 4) / (2 * np.pi),
                     mu_r, mu_l, points=[level], limit=200)[0]
assert abs(line_integral - kept_formula) < 1e-7
assert abs(kept_dephased - kept_formula) < 2e-4
assert abs(tail_estimate / (1 - kept_formula) - 1) < 0.01
assert abs(kept_coherent - 1) < 1e-4             # sampling step is 2.5e-6

# ---------- sizes of neglected effects ----------
grid = np.linspace(-5.0, 2.0, 7001)
step = grid[1] - grid[0]
gl_e, gr_e = widths(grid)
f_l, f_r = fermi(grid, mu_l, temperature), fermi(grid, mu_r, temperature)
w_e = gl_e + gr_e + dephasing
line_e = w_e / ((grid - level) ** 2 + w_e ** 2 / 4) / (2 * np.pi)
varying = np.sum(sequential(gl_e, gr_e) * line_e * (f_l - f_r)) * step / rate
assert abs(varying - kept_dephased) > 0.02       # varying widths break the identity

kt = const.k * temperature / q
variance = relaxation * phonon / np.tanh(phonon / (2 * kt))


def gaussian(center):
    return np.exp(-(grid - center) ** 2 / (2 * variance)) / np.sqrt(2 * np.pi * variance)


capture, emission = gaussian(level + relaxation), gaussian(level - relaxation)
in_l, in_r = (np.sum(g * f * capture) * step for g, f in ((gl_e, f_l), (gr_e, f_r)))
out_l, out_r = (np.sum(g * (1 - f) * emission) * step
                for g, f in ((gl_e, f_l), (gr_e, f_r)))
relaxed = (in_l * out_r - in_r * out_l) / (in_l + in_r + out_l + out_r) / rate

blocking = rate_matrix_current(GL / G, GR / G, 2) / (2 * rate / G)
surface = (polarization * 1e-2 * screening * 1e-9 / eps0
           / (1 + 2 * eps_static * screening / thickness))


def current_ratio(**options):
    a, b = widths(level, **options)
    return float(sequential(a, b)[0]) / rate


supply = kt * (np.logaddexp(0, (mu_l - grid) / kt) - np.logaddexp(0, (mu_r - grid) / kt))
direct = (me * q / (2 * np.pi ** 2 * hbar ** 3) * q ** 2 * 1e-4
          * np.sum(np.exp(-action(grid, 0.0, thickness)) * supply) * step)

# ---------- printed numbers ----------
print(f"Model widths GL, GR, Gphi (units of G): {gl}, {gr}, {gphi}")
print(f"Model sequential current (units of G): {model_rate:.4f}")
print(f"Explicit leads, coherent, full window (G): {lead_coherent:.4f}")
print(f"Explicit leads, dephased, full window (G): {lead_dephased:.4f}")
print(f"Explicit leads, dephased, window +-0.9 G (G): {lead_partial:.4f}")
print(f"Window formula for the same case (G): {partial_formula:.4f}")
print(f"Noise histories / formula at detuning 0, 0.8 G: "
      f"{noise_ratios[0]:.3f}, {noise_ratios[1]:.3f}")
print(f"Probe: total and direct current (G): {probe_total:.4f}, {probe_direct:.4f}")
print(f"Film thickness, trap position (nm): {thickness}, {trap_x}")
print(f"Bias (V): {bias};  field (MV/cm): {10 * field:.2f}")
print(f"Barrier, trap depth (eV): {offset}, {depth};  mass (m_e): {mass}")
print(f"Attempt energy, dephasing width (eV): {attempt}, {dephasing}")
print(f"Temperature (K): {temperature:.0f}")
print(f"Trap level from left Fermi level (eV): {level:.3f}")
print(f"Distance to upper, lower window edge (eV): {above:.3f}, {below:.3f}")
print(f"Tunnelling exponents left, right: {exponent_l:.3f}, {exponent_r:.3f}")
print(f"Width GL (eV): {GL:.3e}")
print(f"Width GR (eV): {GR:.3e}")
print(f"Level lifetime hbar/G (ns): {hbar / (G * q) * 1e9:.1f}")
print(f"Dephasing time hbar/Gphi (fs): {hbar / (dephasing * q) * 1e15:.2f}")
print(f"Direct (phase-keeping) share G/W: {G / W:.3e}")
print(f"Sequential current per trap (fA): {current * 1e15:.4f}")
au_current = const.physical_constants['atomic unit of current'][0]
print(f"Sequential current per trap (atomic units): {current / au_current:.3e}")
print(f"Coherent current in window (fA): {current * kept_coherent * 1e15:.4f}")
print(f"Dephased current in window (fA): {current * kept_dephased * 1e15:.4f}")
print(f"Kept fraction, thermal and zero-T formula: {kept_dephased:.5f}, {kept_formula:.5f}")
print(f"Missing tail, leading estimate (percent): {100 * tail_estimate:.3f}")
print("Neglected effects (ratios are to the sequential current):")
print(f"Energy-dependent widths, elastic dephasing, ratio: {varying:.3f}")
print(f"Lattice relaxation, phonon energy (eV): {relaxation}, {phonon}")
print(f"Lattice relaxation, Gaussian estimate, ratio: {relaxed:.3e}")
print(f"Coulomb blocking, at most one electron on the level / two free spin channels: {blocking:.4f}")
print(f"Optical permittivity for image force: {eps_optical}")
print(f"Image force, nearest image in each electrode only, ratio: {current_ratio(image=True):.3f}")
print(f"Polarization (uC/cm2): {polarization};  static permittivity: {eps_static}")
print(f"Electrode screening length / permittivity (nm): {screening}")
print(f"Polarization step at each electrode (eV): {surface:.3f}")
print(f"Barrier raised, lowered at left, ratios: "
      f"{current_ratio(surface=surface):.3f}, {current_ratio(surface=-surface):.3f}")
print(f"Mass 0.25 m_e instead of 0.20, ratio: {current_ratio(m=0.25):.3f}")
print(f"Kept fraction at {hot:.0f} K: {thermal_fraction(W, hot):.5f}")
print(f"Trap density (1/cm2): {trap_density:.0e}")
print(f"Dephased trap current density, one spin (A/cm2): {current * kept_dephased * trap_density:.3e}")
print(f"Direct tunnelling, both spins, free transverse mass (A/cm2): {direct:.3e}")
print(f"Rough breakdown field (MV/cm): {breakdown};  field used / breakdown: "
      f"{10 * field / breakdown:.3f}")
print("OK")
```

Printed output:

```
Model widths GL, GR, Gphi (units of G): 0.3, 0.7, 1.0
Model sequential current (units of G): 0.2100
Explicit leads, coherent, full window (G): 0.2100
Explicit leads, dephased, full window (G): 0.2062
Explicit leads, dephased, window +-0.9 G (G): 0.0988
Window formula for the same case (G): 0.0980
Noise histories / formula at detuning 0, 0.8 G: 0.995, 0.995
Probe: total and direct current (G): 0.2100, 0.1050
Film thickness, trap position (nm): 6.0, 3.0
Bias (V): 1.5;  field (MV/cm): 2.50
Barrier, trap depth (eV): 2.0, 2.0;  mass (m_e): 0.2
Attempt energy, dephasing width (eV): 0.05, 0.04
Temperature (K): 300
Trap level from left Fermi level (eV): -0.750
Distance to upper, lower window edge (eV): 0.750, 0.750
Tunnelling exponents left, right: 21.163, 17.485
Width GL (eV): 3.220e-11
Width GR (eV): 1.275e-09
Level lifetime hbar/G (ns): 503.6
Dephasing time hbar/Gphi (fs): 16.46
Direct (phase-keeping) share G/W: 3.268e-08
Sequential current per trap (fA): 7.6451
Sequential current per trap (atomic units): 1.154e-12
Coherent current in window (fA): 7.6451
Dephased current in window (fA): 7.5148
Kept fraction, thermal and zero-T formula: 0.98296, 0.98303
Missing tail, leading estimate (percent): 1.698
Neglected effects (ratios are to the sequential current):
Energy-dependent widths, elastic dephasing, ratio: 1.140
Lattice relaxation, phonon energy (eV): 1.0, 0.07
Lattice relaxation, Gaussian estimate, ratio: 4.602e-01
Coulomb blocking, at most one electron on the level / two free spin channels: 0.9760
Optical permittivity for image force: 4.5
Image force, nearest image in each electrode only, ratio: 2.417
Polarization (uC/cm2): 20.0;  static permittivity: 30.0
Electrode screening length / permittivity (nm): 0.01
Polarization step at each electrode (eV): 0.205
Barrier raised, lowered at left, ratios: 0.653, 1.508
Mass 0.25 m_e instead of 0.20, ratio: 0.083
Kept fraction at 358 K: 0.98293
Trap density (1/cm2): 1e+10
Dephased trap current density, one spin (A/cm2): 7.515e-05
Direct tunnelling, both spins, free transverse mass (A/cm2): 9.426e-06
Rough breakdown field (MV/cm): 4.0;  field used / breakdown: 0.625
OK
```
